# Bulk and interface traps from swing versus thickness in ultrathin oxide channels

## Problem

Four thin-film transistors differ only in the thickness $t$ of their amorphous oxide channel. The film lies on a gate insulator of thickness $d=100$ nm and permittivity $\varepsilon_i=3.9$. Above the film there is neither a second gate nor a conductor, so no electric field leaves its back face, provided the channel is long compared with $d$ and $t$ and fringing fields from source and drain can be ignored. The film has permittivity $\varepsilon=10$, and the temperature is 300 K. The subthreshold swing $S=dV/d\log_{10}I$, with $V$ the gate voltage and $I$ the drain current at small drain voltage, is

| $t$ (nm) | $S$ (mV/dec) |
|---|---|
| 6 | 193.3 |
| 8 | 210.4 |
| 10 | 227.7 |
| 12 | 245.0 |

Near the Fermi level the traps have constant densities in energy: $g$ per unit volume and energy inside the film, $D_1$ per unit area and energy at the front face (on the insulator), and $D_2$ at the back face. Find $g$, and find what the data say about $D_1$ and $D_2$.

The swings are synthetic. They were computed from chosen trap densities, revealed after the solution, by numerical integration of the nonlinear Poisson equation with Fermi-filled traps and free electrons. The Fermi level at flat band lay 0.50 eV below the band edge, and every film was read at the same free sheet density, $1.0\times10^{7}$ cm$^{-2}$.

## A tempting solution

Let $w(x)$ be the downward shift of the band edge from flat band, in energy units, with $x=0$ at the front face and $x=t$ at the back. The gate acts on the front, so one may picture the shift as falling across the film to zero at the back, as it falls across a depletion layer:

$$w(x)=w_0\left(1-\frac{x}{t}\right).$$

The bulk traps then take up $g\int_0^t w\,dx=\tfrac12 g t\,w_0$ electrons per area. The back traps take up none, since $w(t)=0$. With $c=\varepsilon_i/(4\pi e^2d)$, the insulator capacitance per area divided by $e^2$, this suggests

$$S=\ln 10\,\frac{kT}{e}\left[1+\frac{D_1+\tfrac12 gt}{c}\right].$$

The data do lie close to a straight line. Its slope would give $g=6.2\times10^{17}$ cm$^{-3}$ eV$^{-1}$, and its intercept $3.0\times10^{11}$ cm$^{-2}$ eV$^{-1}$ for the front interface alone. The quality of the fit cannot expose the error, because the correct law is also a straight line.

## Where it fails

The fault is the assumed value $w(t)=0$. Nothing holds the back face at a fixed potential.

In Gaussian units the normal displacement jumps by $4\pi$ times the surface charge. Outside the back face it is zero. Just inside it is $-\varepsilon\,d\phi/dx$, where $\phi=w/e$. The back traps carry the charge $-eD_2w(t)$ per area. Hence

$$0+\varepsilon\phi'(t)=-4\pi eD_2w(t)
\quad\Rightarrow\quad
\varepsilon w'(t)=-4\pi e^2D_2w(t). \tag{1}$$

If $w(t)=0$, the slope $w'(t)$ must vanish too, whereas the assumed profile has slope $-w_0/t$. To end that field, the back face would need additional electrons amounting to $\varepsilon/(4\pi e^2t)$ per area and per unit energy of $w_0$. With $4\pi e^2=18.095$ eV nm and $t=12$ nm,

$$\frac{10}{18.095\times12}\ \mathrm{nm^{-2}\,eV^{-1}}=4.6\times10^{12}\ \mathrm{cm^{-2}\,eV^{-1}}.$$

This is about 21 times $c$, whose value is found below. The gate would have to supply this charge as well, which would add about 1.3 V/dec to a swing of 0.245 V/dec.

Curving the profile does not save the assumption. In the linear regime treated below, Poisson's equation is $w''=w/\lambda^2$. A solution with both $w(t)=0$ and $w'(t)=0$ vanishes throughout the film. The picture of a pinned back face belongs to a film with a conductor or a neutral reservoir behind it, and this film has neither.

## The right solution

**Filling of the traps.** Let $u$ be the Fermi level measured from the local band edge, and let the flat trap band extend from $-B$ to 0. The number of filled traps is the density times

$$F(u)=\int_{-B}^{0}\frac{dE}{1+e^{(E-u)/kT}}.$$

Substituting $z=E-u$ moves $u$ into the limits, and differentiation gives

$$\frac{dF}{du}=\frac{1}{1+e^{-(B+u)/kT}}-\frac{1}{1+e^{-u/kT}}.$$

When the Fermi level is many $kT$ inside the band, the first term is nearly one and the second nearly zero. A shift $w$ therefore adds $gw$ electrons per volume, and $D_1w$ or $D_2w$ per area at the faces. The thermal width of the Fermi function does not alter this, because the density is flat.

**Charge balance.** Free charge is negligible in subthreshold, so the added charge density is $-egw$. Poisson's equation $\phi''=-4\pi\rho/\varepsilon$, multiplied by $e$, becomes

$$w''=\frac{4\pi e^2g}{\varepsilon}w=\frac{w}{\lambda^2},\qquad
\lambda=\left(\frac{\varepsilon}{4\pi e^2g}\right)^{1/2}. \tag{2}$$

Let $V$ be measured from flat band. The displacement in the insulator is $\varepsilon_i(V-\phi(0))/d$, and the jump condition at the front, multiplied by $e$, reads

$$\frac{\varepsilon_i}{d}\,[eV-w(0)]=-\varepsilon w'(0)+4\pi e^2D_1w(0). \tag{3}$$

Integrating (2) over the film and using (1) for $w'(t)$ gives

$$-\varepsilon w'(0)=4\pi e^2\left[D_2w(t)+g\int_0^tw\,dx\right].$$

Insert this in (3) and divide by $4\pi e^2$:

$$c\,[eV-w(0)]=D_1w(0)+D_2w(t)+g\int_0^tw\,dx. \tag{4}$$

Each term on the right counts electrons that the gate must supply.

**The thin film.** Suppose that $t\ll\lambda$ and also $t\ll\varepsilon/(4\pi e^2D_2)$. The first condition keeps the bulk traps from bending the band appreciably. The second does the same for the field that runs through the film to the back traps. Then $w$ is nearly uniform, and with $D=D_1+D_2$ equation (4) becomes

$$eV=w\left[1+\frac{D+gt}{c}\right].$$

The free electron density is proportional to $e^{w/kT}$. At constant mobility and small fixed drain voltage the current is proportional to the sheet density, so $d\log_{10}I=dw/(kT\ln10)$. Therefore

$$S=\ln10\,\frac{kT}{e}\left[1+\frac{D+gt}{c}\right]. \tag{5}$$

Bulk traps count in full, and the two interfaces count equally. Without traps $S$ falls to the thermal value $S_T=\ln10\,kT/e$. If $S(0)$ is the intercept of the line at $t=0$,

$$g=\frac{c}{S_T}\frac{dS}{dt},\qquad D=c\left[\frac{S(0)}{S_T}-1\right]. \tag{6}$$

The intercept cannot divide $D$ between the faces. It is also a density per unit energy near the Fermi level, not the number of traps in the whole gap.

**Numbers.** At 300 K, $S_T=59.53$ mV/dec, and

$$c=\frac{3.9}{18.095\times100}\ \mathrm{nm^{-2}\,eV^{-1}}
=2.155\times10^{11}\ \mathrm{cm^{-2}\,eV^{-1}},$$

which corresponds to a capacitance of 34.5 nF/cm$^2$. The mean thickness is 9 nm and the mean swing 219.1 mV/dec. The thickness deviations are $-3,-1,1,3$ nm, whose squares sum to 20 nm$^2$. The least-squares slope is

$$\frac{3(245.0-193.3)+(227.7-210.4)}{20}=8.62\ \mathrm{mV/dec\ per\ nm},$$

and the intercept is $219.1-9\times8.62=141.5$ mV/dec. From (6), with 1 nm $=10^{-7}$ cm,

$$g=\frac{2.155\times10^{11}\times8.62}{59.53\times10^{-7}}
=3.1\times10^{17}\ \mathrm{cm^{-3}\,eV^{-1}},$$

$$D=2.155\times10^{11}\left(\frac{141.5}{59.53}-1\right)
=3.0\times10^{11}\ \mathrm{cm^{-2}\,eV^{-1}}.$$

The swings were generated with $g=3.00\times10^{17}$ cm$^{-3}$ eV$^{-1}$, $D_1=2.00\times10^{11}$ and $D_2=1.00\times10^{11}$ cm$^{-2}$ eV$^{-1}$. Relative to these inputs, the unrounded results err by $+4.0\%$ in $g$ and $-1.0\%$ in $D$. The tempting solution doubled $g$ and assigned both interfaces to the front.

## What the straight line leaves out

For the input densities $\lambda=42.9$ nm and $\varepsilon/(4\pi e^2D_2)=553$ nm. Both exceed the thickest film, but the bending is not zero.

Take the back traps first. To first order in $t$, equation (1) gives $w(0)=w(t)(1+\beta)$ with $\beta=4\pi e^2D_2t/\varepsilon$. If the bending is small compared with $kT$, the current follows the plain mean $\bar w=w(t)(1+\beta/2)$. Thus $w(0)/\bar w=1+\beta/2$ and $w(t)/\bar w=1-\beta/2$. Dividing (4) by $c\bar w$ yields

$$\frac{eV}{\bar w}=1+\frac{D+gt}{c}+\frac{\beta}{2}\left[1+\frac{D_1-D_2}{c}\right].$$

The last term is proportional to $t$, so the fit reads it as a false bulk density

$$\delta g=\frac{2\pi e^2D_2}{\varepsilon}(c+D_1-D_2).$$

Here it is $2.9\times10^{15}$ cm$^{-3}$ eV$^{-1}$, about 1% of $g$. It persists however small $t/\lambda$ is, but it does not change the intercept.

Screening by the bulk traps enters at second order. For $D_2=0$ the profile is $w(t)\cosh[(t-x)/\lambda]$. Its front value is $w(t)(1+t^2/2\lambda^2)$ and its mean $w(t)(1+t^2/6\lambda^2)$, so $w(0)/\bar w=1+t^2/3\lambda^2$ and the bracket in (5) gains

$$\frac{t^2}{3\lambda^2}\left(1+\frac{D_1}{c}\right).$$

With back traps present, $w(t)/\bar w=1-t^2/6\lambda^2$ also subtracts $(t^2/6\lambda^2)D_2/c$. The net term is $at^2$ with

$$a=\frac{1}{42.9^2}\left[\frac{1.928}{3}-\frac{0.464}{6}\right]\mathrm{nm^{-2}}=3.1\times10^{-4}\ \mathrm{nm^{-2}}.$$

A least-squares line through $at^2$ at these four thicknesses has slope $18a$ and intercept $-76a$, in nm units. Multiplied by $c$, these change $g$ by $+4.0\%$ and $D$ by $-1.7\%$. With the 1% from the back traps, the estimate is $+4.9\%$ and $-1.7\%$, against the computed $+4.0\%$ and $-1.0\%$. For these densities the leading terms give the signs and the rough size. They omit higher powers of $t$ and the extra weight of carriers where $w$ is largest.

To see whether the intercept really measures the sum, the swings were recomputed with the same total $D$ on one face. With all interface traps in front, $D$ is recovered with an error of $-2.0\%$; with all at the back, $+1.0\%$. The errors in $g$ are $+5.2\%$ and $-2.2\%$. With all interface traps at the back the leading terms above nearly cancel, and they do not predict these errors. The bending across the 12 nm film is then $0.6\,kT$, and the errors come almost wholly from the extra weight of carriers where $w$ is largest; a current following the plain mean $\bar w$ would give $0.0\%$ in $g$ and $-0.2\%$ in $D$.

## The thick-film limit

For $t\gg\lambda$ the shift decays as $w_0e^{-x/\lambda}$. The back traps drop out, and the bulk term in (4) becomes $g\lambda w_0$, independent of $t$. In the idealized limit where $w_0\gg kT$ and free charge is still negligible, the carriers crowd at the front and

$$S\to S_T\left[1+\frac{D_1+g\lambda}{c}\right]\approx470\ \mathrm{mV/dec}.$$

The numerical solution at the same sheet density gives more: 588.7 mV/dec at 150 nm and 594.4 mV/dec at 200 nm. At finite $w_0/kT$ the carriers extend into the film, where the band moves less than at the front. A change $dw_0$ then raises $\ln I$ by less than $dw_0/kT$, which increases $S$. The slope between these two thicknesses, put into (6), returns 0.014 of the true $g$. A nearly flat $S(t)$ in thick films is therefore no evidence that bulk traps are absent. Nor does the swing level off completely here. At fixed sheet density, the electrons already present at flat band make up a growing share of the sheet as the film thickens, and $S$ rises to 616 mV/dec at 400 nm and 788 mV/dec at 1600 nm.

## Real films

The permittivity of 10 and an electron mass of 0.3 free-electron masses are rough values for Ga$_2$O$_3$, and an amorphous Ga$_2$O$_3$ channel on 100 nm of silicon dioxide is the case in view. The trap densities are round choices, not measured values, and defect densities in such films depend strongly on preparation. A tenfold larger $g$ would reduce $\lambda$ to 14 nm, and the 12 nm film would no longer be thin; at the same sheet density, (6) would then miss $g$ by $-14\%$ and $D$ by $+95\%$.

A real amorphous film can break the assumption of a flat trap spectrum, since tail states become denser toward the band edge. The position of the Fermi level then matters, and it varies with thickness. At fixed sheet density a film half as thick holds twice the volume density, which even without confinement raises the Fermi level by $kT\ln2=17.9$ meV. Confinement adds to this. With hard walls the lowest electron level lies 34.8 meV above the bulk band edge at 6 nm and 8.7 meV at 12 nm. Summing over all levels at fixed sheet density puts the Fermi level 35.1 meV higher in the thinnest film than in the thickest, about half of it from confinement. If both $g$ and $D$ rise as $e^{E/(0.5\ \mathrm{eV})}$, and the trap energies do not move with confinement, fitting (5) gives errors of $-19\%$ in $g$ and $+23\%$ in $D$, relative to the densities probed in the 12 nm film. The thin films meet more traps, which lifts the left end of the line. The scale of 0.5 eV is assumed, and it is mild for band-tail states. In the same estimate a scale of 0.2 eV gives errors of $-51\%$ in $g$ and $+59\%$ in $D$, and at 0.1 eV the fitted slope, and with it $g$, turns negative, so (6) cannot be used.

Other errors, each taken alone for the input densities, are as follows.

- A mobility growing as the 0.1 power of carrier density divides every swing by 1.1 and lowers $g$ by 9% and $D$ by 16%.
- A film at 310 K analysed as if at 300 K raises $g$ by 3% and $D$ by 6%.
- Overstating every thickness by 1 nm leaves $g$ unchanged but lowers $D$ by $g\times1$ nm, or 10%.
- Independent noise of 2 mV/dec in each swing gives a standard error of about 5% in both densities.

Free charge adds only 0.08% to the trap response at 6 nm. The insulator field at 12 nm is 0.05 MV/cm, far below the breakdown field of good silicon dioxide, which is several MV/cm.

The traps must also follow the gate sweep. At the back face of the 8 nm film, and without confinement, those at the Fermi level lie 0.331 eV below the band edge. The emission time is $e^{\Delta/kT}/(\sigma vN_c)$, where $\Delta$ is this depth, $\sigma$ the capture cross section, $v$ the mean thermal speed and $N_c$ the effective density of band states. For an assumed $\sigma=10^{-16}$ cm$^2$ it is $4\times10^{-5}$ s, short compared with a sweep lasting seconds. Traps with much smaller cross sections could lag, and (6) would then miss part of their density.
